# Dopant depletion during silicon oxidation at a segregation coefficient of one

Silicon doped uniformly to \(1.00\times10^{16}\ \mathrm{cm^{-3}}\) is oxidised for one hour at 1373 K, in a model whose dopant has equal equilibrium concentrations in silicon and in oxide. The oxide grows to 707 nm. At the end the two concentrations at the interface are indeed equal, but both are \(5.48\times10^{15}\ \mathrm{cm^{-3}}\). The silicon surface has lost 45 percent of its dopant concentration, although the dopant prefers neither phase.

## What equality does and does not say

The segregation coefficient is defined here as

\[
m=\frac{C_{\rm Si}}{C_{\rm ox}},
\]

with both concentrations taken at the interface in local equilibrium. They are numbers of dopant atoms per unit volume. The condition \(m=1\) says that the two concentrations equal each other. It does not say that they equal the initial concentration \(C_b\).

The difference matters because oxide occupies more volume than the silicon it replaces. Each SiO2 formula unit contains one silicon atom, so counting silicon atoms gives the silicon thickness consumed per unit thickness of oxide:

\[
a=\frac{n_{\rm SiO_2}}{n_{\rm Si}}
=\frac{2.2051\times10^{22}}{4.9940\times10^{22}}=0.4415 .
\]

This assumes planar growth in which all expansion goes outward, and it uses room-temperature densities; thermal expansion to 1373 K would raise \(a\) by roughly 1 percent and the surface ratio found below by about 0.003. The 707.1 nm of oxide therefore replaces \(0.4415\times707.1=312.2\) nm of silicon.

Suppose that nothing were redistributed and both phases stayed at \(C_b\). The consumed silicon held

\[
312.2\times10^{-7}\ \mathrm{cm}\times10^{16}\ \mathrm{cm^{-3}}
=3.12\times10^{11}\ \mathrm{cm^{-2}},
\]

whereas the oxide would have to hold

\[
707.1\times10^{-7}\ \mathrm{cm}\times10^{16}\ \mathrm{cm^{-3}}
=7.07\times10^{11}\ \mathrm{cm^{-2}} .
\]

The missing \(3.95\times10^{11}\ \mathrm{cm^{-2}}\) has no source. Equal concentrations can be maintained only if the remaining silicon supplies dopant, and this supply lowers the concentration near its surface.

## The counter-example in full

Let \(x\) point into the silicon, with the silicon lattice at rest and the original surface at \(x=0\). The oxide thickness is \(x_{\rm ox}(t)\), its growth speed is \(v=dx_{\rm ox}/dt\), and the interface lies at \(s=a x_{\rm ox}\). Write \(C_s\) for the silicon concentration at the interface.

During \(dt\), an oxide layer of thickness \(v\,dt\) forms. At \(m=1\) it must contain \(C_s v\,dt\) dopant atoms per unit area. The silicon consumed in the same time has thickness \(av\,dt\) and delivers \(aC_s v\,dt\). Diffusion supplies the rest. Fick's flux in the \(+x\) direction is \(-D\,\partial C/\partial x\), so the flux towards the interface is \(+D\,\partial C/\partial x\). For now, dopant already in the oxide stays where it is. The balance is then

\[
D\left.\frac{\partial C}{\partial x}\right|_{s}=(1-a)\,vC_s .
\tag{1}
\]

The right side is positive because \(a<1\): the concentration rises from the interface into the silicon. If one unit of silicon made one unit of oxide, \(a=1\), the right side would vanish and the uniform concentration \(C_b\) would satisfy every condition. Expansion is thus the cause of the depletion at \(m=1\).

To find its size, take parabolic growth from a bare surface, \(x_{\rm ox}=\sqrt{Bt}\), a constant diffusivity \(D\), and silicon much deeper than the diffusion length. The concentration obeys

\[
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2},
\qquad x>s(t).
\]

Set \(\ell=2\sqrt{Dt}\) and \(\xi=x/\ell\), and seek \(C=f(\xi)\). Since \(\partial\xi/\partial t=-\xi/(2t)\) and \(D/\ell^2=1/(4t)\), the diffusion equation becomes

\[
-\frac{\xi}{2t}f'=\frac{1}{4t}f'',
\qquad\text{so}\qquad f''=-2\xi f' .
\]

Hence \(f'\propto e^{-\xi^2}\), and \(f\) is a constant plus a multiple of \(\operatorname{erfc}\xi\). The interface sits at the fixed value

\[
q=\frac{s}{\ell}=\frac{a\sqrt{Bt}}{2\sqrt{Dt}}
=a\sqrt{\frac{B}{4D}} .
\]

Requiring \(C=C_s\) there and \(C\to C_b\) deep inside gives

\[
C(x,t)=C_b-(C_b-C_s)\frac{\operatorname{erfc}(x/\ell)}{\operatorname{erfc}(q)} .
\tag{2}
\]

The initial condition also holds, because \(x/\ell\to\infty\) as \(t\to0\) at any fixed \(x>0\).

The derivative of \(\operatorname{erfc}\xi\) is \(-2e^{-\xi^2}/\sqrt\pi\). The two minus signs cancel, leaving

\[
D\left.\frac{\partial C}{\partial x}\right|_s
=\frac{2D}{\ell}\,
\frac{(C_b-C_s)e^{-q^2}}{\sqrt\pi\,\operatorname{erfc}(q)} .
\tag{3}
\]

For the growth speed, \(v=x_{\rm ox}/(2t)\) and \(x_{\rm ox}=s/a=q\ell/a\). Since \(\ell/(2t)=2D/\ell\),

\[
v=\frac{q\ell}{2at}=\frac{2D}{\ell}\,\frac{q}{a} .
\tag{4}
\]

Put (3) and (4) into (1). The common factor \(2D/\ell\) cancels, and with it all dependence on time:

\[
C_b-C_s=\left(\frac1a-1\right)G(q)\,C_s,
\qquad
G(q)=\sqrt\pi\,q\,e^{q^2}\operatorname{erfc}(q).
\]

Therefore

\[
\frac{C_s}{C_b}=\frac{1}{1+(1/a-1)G(q)}
\qquad (m=1).
\tag{5}
\]

The example uses \(B=5\times10^5\ \mathrm{nm^2/h}\) and \(D=5\times10^4\ \mathrm{nm^2/h}\), or \(1.39\times10^{-13}\ \mathrm{cm^2/s}\). After one hour \(\ell=447.2\) nm, so \(q=312.2/447.2=0.698\) and \(G=0.652\). With \(1/a=2.265\),

\[
\frac{C_s}{C_b}=\frac{1}{1+1.265\times0.652}=0.548 .
\]

The concentration recovers to 0.731 of \(C_b\) at 100 nm below the interface, 0.853 at 200 nm and 0.966 at 400 nm. This is a depletion of dopant atoms, not the electrical depletion layer of a biased junction.

A numerical inventory provides an independent test. It consumes silicon one slice at a time, makes a thicker oxide slice, shares dopant between the phases and diffuses the remainder, without using (2) or (5). Extrapolated from runs with 400 and 800 slices, it also gives 0.548. With \(a\) set to 1, and \(B\), \(D\), \(m\) and the time unchanged, it gives 1.000.

## Where the missing atoms came from

The oxide holds \(3.876\times10^{11}\ \mathrm{cm^{-2}}\), while the silicon it replaced originally held \(3.122\times10^{11}\ \mathrm{cm^{-2}}\). The difference, \(7.54\times10^{10}\ \mathrm{cm^{-2}}\), is the dose missing from the silicon that remains.

Yet the diffusion flux in (1), integrated over the hour, is

\[
(1-a)x_{\rm ox}C_s=2.165\times10^{11}\ \mathrm{cm^{-2}},
\]

nearly three times as much. Both numbers are right. The interface advances into silicon that is already depleted, so part of the depleted region is itself consumed. Its contribution is

\[
s(C_b-C_s)=3.122\times10^{11}\times(1-0.548)
=1.41\times10^{11}\ \mathrm{cm^{-2}},
\]

which is the difference between the two doses. In the net balance, this amount left the outer 312 nm by diffusion before that silicon was oxidised. A measurement of the finished wafer would find the smaller deficit in the remaining silicon.

## The correct general statement

For parabolic growth under the assumptions above, and for any positive \(m\) and \(D\),

\[
\boxed{\;
\frac{C_s}{C_b}=
\frac{1}{1+\left(\dfrac{1}{am}-1\right)G(q)}
\;}
\tag{6}
\]

The surface is depleted if \(m<1/a\), unchanged if \(m=1/a\), and enriched if \(m>1/a\). The neutral value is the volume expansion factor, here 2.265. If the coefficient is defined the other way up, as oxide over silicon, the neutral value is \(a=0.4415\). The value one is the same in both conventions and is neutral in neither.

**Proof of the formula.** The new oxide now has concentration \(C_s/m\), so the balance at the interface reads

\[
D\left.\frac{\partial C}{\partial x}\right|_s
=vC_s\left(\frac1m-a\right).
\tag{7}
\]

The profile (2), the gradient (3) and the speed (4) did not use the value of \(m\). Substituting them into (7) and cancelling \(2D/\ell\) gives

\[
\frac{(C_b-C_s)e^{-q^2}}{\sqrt\pi\,\operatorname{erfc}(q)}
=\frac qa\left(\frac1m-a\right)C_s .
\]

Multiplication by \(\sqrt\pi\,e^{q^2}\operatorname{erfc}(q)\) yields

\[
C_b-C_s=\left(\frac1{am}-1\right)G(q)C_s,
\]

which rearranges to (6).

**Proof of the sign.** We need the range of \(G\). Write the complementary error function as an integral:

\[
G(q)=2q\,e^{q^2}\int_q^\infty e^{-u^2}\,du .
\]

Substitute \(u=q+w/(2q)\). Then \(du=dw/(2q)\) and \(u^2=q^2+w+w^2/(4q^2)\), so

\[
G(q)=\int_0^\infty e^{-w-w^2/(4q^2)}\,dw .
\tag{8}
\]

The integrand increases with \(q\) at every \(w>0\) and stays below \(e^{-w}\), whose integral is one. Thus \(G\) rises from 0 at small \(q\) to 1 at large \(q\). Equation (6) can now be written as a weighted mean:

\[
\frac{C_b}{C_s}=(1-G)\times1+G\times\frac1{am} .
\]

Both weights are positive, so \(C_b/C_s\) lies between 1 and \(1/(am)\). This proves the three cases. At \(m=1\) it gives

\[
a<\frac{C_s}{C_b}<1 .
\]

With the example's \(B\), \(D\) and \(a\) held fixed, (6) gives \(C_s/C_b=0.190\) for \(m=0.3\), 0.921 for \(m=2\) and 1.394 for \(m=4\). The middle value is instructive: the dopant is twice as concentrated on the silicon side as in the oxide, and the silicon is still depleted.

**Other growth laws.** The sign for \(m<1/a\) does not depend on parabolic growth. Let \(v(t)\) be any smooth, positive, finite speed, with local equilibrium and no dopant motion in the oxide. First, \(C_s\) stays positive. If \(C\) first reached zero, this minimum would lie at the interface, and the boundary-point lemma for the diffusion equation would require a non-zero gradient there; but (7) gives zero gradient when \(C_s=0\). The right side of (7) is therefore positive. Next, if \(C\) anywhere exceeded \(C_b\), the maximum principle would place its largest value at the interface. That is impossible, because a positive gradient makes the concentration larger just inside. So \(C\le C_b\) throughout, and since \(C\) rises from the interface inward, \(C_s<C_b\). The lower bound \(C_s>aC_b\) at \(m=1\) does not carry over: growth that speeds up consumes silicon that is already depleted and can push \(C_s\) below \(aC_b\).

## Fast and slow diffusion

For fast diffusion, \(q\ll1\), the definition of \(G\) gives \(G\simeq\sqrt\pi\,q\). At \(m=1\),

\[
\frac{C_s}{C_b}\simeq1-\left(\frac1a-1\right)\sqrt\pi\,q .
\]

The surface depletion becomes small because the demand is spread over a great depth. The missing dose does not become small. Conservation, as in the count above, makes it \(x_{\rm ox}(C_s-aC_b)\), which at fixed oxide thickness grows towards \((1-a)x_{\rm ox}C_b\). The weakest surface depletion thus goes with the largest loss from the silicon. This limit needs a wafer much thicker than \(\ell\).

For slow diffusion, \(q\gg1\), expand the Gaussian factor in (8) to first order and use \(\int_0^\infty w^2e^{-w}dw=2\):

\[
G\simeq1-\frac1{2q^2},
\qquad C_s\to aC_b\quad(m=1).
\]

The oxide then receives just what the consumed silicon originally held, diluted by the expansion. The depleted layer has a thickness of about \(D/(av)\), and its missing dose tends to zero at fixed \(x_{\rm ox}\).

Setting \(D=0\) from the start is a different problem. No atom can leave the remaining silicon, which stays at \(C_b\), while the oxide holds \(aC_b\). The interface concentrations are then unequal, so the condition \(m=1\) is violated.

## When the interface is not in equilibrium

The same failure occurs at finite \(D\) if atoms cross the interface too slowly. Let the exchange flux into the oxide be \(k(C_s-C_{\rm ox})\) at \(m=1\), where \(k\) is a speed. The dopant entering new oxide is the sum of what consumption and exchange deliver:

\[
vC_{\rm ox}=avC_s+k(C_s-C_{\rm ox}),
\qquad
\frac{C_{\rm ox}}{C_s}=\frac{av+k}{v+k}.
\]

Equality requires \(k\gg v\). At the end of the hour \(v=0.098\) nm/s, and bringing \(C_{\rm ox}\) within 5 percent of \(C_s\) at that moment takes

\[
k=v\left(\frac{1-a}{0.05}-1\right)\simeq1.0\ \mathrm{nm/s}.
\]

With exchange blocked, \(k=0\), the inventory leaves the silicon at \(C_b\) and puts \(0.4415\,C_b\) into the oxide. In this model, with \(m=1\) and the example's \(a\), \(B\) and \(D\), an undepleted surface therefore means that the assumed equilibrium was not reached. Only far faster diffusion would hide the depletion at equilibrium: by (5), a hundredfold \(D\) still gives 0.87, and a \(10^4\)-fold \(D\) gives 0.985.

Diffusion inside the oxide does not matter as long as growth is parabolic and the outer surface is sealed. In parabolic growth \(C_s\) is constant, so all oxide forms with the same concentration \(C_s/m\). A uniform oxide with a sealed outer surface has no gradient, and its diffusivity drops out. The inventory with a fully mixed oxide again gives 0.548 at \(m=1\).

## The model beside real oxidation

The values of \(B\) and \(D\) are rough typical ones for wet oxidation and for boron or phosphorus diffusion near 1100 °C, but the dopant with \(m=1\) is hypothetical. Boron usually has \(m\) below one and is depleted; phosphorus and arsenic have \(m\) well above the neutral value, roughly ten, and pile up. Real oxidation also injects silicon interstitials, which speed up the diffusion of some dopants. Doubling \(D\) throughout, with all else fixed, moves \(C_s/C_b\) from 0.55 to 0.59. Raising the oxide density from 2.20 to 2.27 g/cm³ gives 0.559. Adding a linear term to the growth law, \(x_{\rm ox}^2+Ax_{\rm ox}=Bt\) with a rough \(A=110\) nm, leaves the value at 0.548 after one hour; that \(A\) is typical of a (111) surface, and the roughly 185 nm of a (100) surface gives 0.549. The dopant's own electric field raises \(D\) by about 0.05 percent, because \(C_b\) is far below the intrinsic carrier density of roughly \(10^{19}\ \mathrm{cm^{-3}}\). If the outer oxide surface is open and the oxide diffusivity is roughly \(10^{-16}\ \mathrm{cm^2/s}\), about 1 percent of the oxide's dopant escapes. A dopant that moves fast in an open oxide behaves quite differently, because the oxide then drains the interface: with the example's \(a\), \(B\) and \(D\), an oxide diffusivity of \(10^{-12}\ \mathrm{cm^2/s}\) lowers \(C_s/C_b\) to 0.29 at \(m=1\), and \(10^{-11}\ \mathrm{cm^2/s}\) depletes the surface to 0.68 even at \(m=20\). Gallium is the usual example, and for such dopants (6) and its neutral value \(1/a\) do not apply. Trapping at the interface and non-uniform implanted profiles are left out and not sized; either could change the result for a real device. The main computed values are collected in the numerical output below.

## Computed results

```
Temperature: 1373 K
Parabolic growth constant B: 5e+05 nm^2/h
Dopant diffusivity D: 5e+04 nm^2/h = 1.39e-13 cm^2/s
Oxidation time: 1.0 h
Initial concentration C_b: 1.00e+16 cm^-3
Oxide density: 2.20 g/cm^3
Silicon atom density: 4.9940e+22 cm^-3
SiO2 formula-unit density: 2.2051e+22 cm^-3
Silicon consumed per oxide thickness a: 0.4415
Volume expansion factor = neutral m = 1/a: 2.265
Oxide thickness: 707.1 nm
Silicon consumed: 312.2 nm
Diffusion length 2 sqrt(D t): 447.2 nm
Growth parameter q: 0.6981
Supply function G(q): 0.6517
C_s/C_b at m = 1, formula: 0.5482
C_s/C_b at m = 1, inventory: 0.5482
Inventory shift, 400 to 800 slices: -6.2e-07
Largest relative error over four m values: 4.1e-06
Largest profile error, units of C_b: 1.3e-04
Surface and oxide concentration: 5.482e+15 cm^-3
Surface depletion: 45.2 percent
C_s/C_b for m = 0.300: 0.1898
C_s/C_b for m = 1.000: 0.5482
C_s/C_b for m = 2.000: 0.9206
C_s/C_b for m = 2.265: 1.0000
C_s/C_b for m = 4.000: 1.3941
C/C_b at 100 nm below interface: 0.7313
C/C_b at 200 nm below interface: 0.8529
C/C_b at 400 nm below interface: 0.9660
C/C_b at 800 nm below interface: 0.9994
Dose in consumed silicon: 3.122e+11 cm^-2
Dose held by oxide: 3.876e+11 cm^-2
Dose missing from remaining silicon: 7.539e+10 cm^-2
Integrated diffusion supply: 2.165e+11 cm^-2
C_s/C_b without expansion (a = 1): 1.0000
C_s/C_b with fully mixed oxide: 0.5482
Blocked exchange, C_s/C_b: 1.0000
Blocked exchange, C_ox/C_b: 0.4415
Oxide growth speed at end: 0.0982 nm/s
Exchange speed for 5 percent equality: 0.999 nm/s
C_ox/C_s at that speed, inventory: 0.9500
Linear-growth length A (rough): 110 nm
C_s/C_b with linear growth term: 0.5484
Its shift, 400 to 800 slices: -3.4e-06
C_s/C_b with D doubled by oxidation: 0.5935
C_s/C_b at oxide density 2.27 g/cm^3: 0.5585
Intrinsic carrier density (rough): 1.0e+19 cm^-3
Dopant-field increase of D: 0.050 percent
Diffusivity in oxide (rough): 1.0e-16 cm^2/s
Oxide dopant lost to an open surface: 0.96 percent
```
